# Bragg gap of a Dirac electron in a weak electrostatic lattice: test program

```python
"""Bragg gap of a one-dimensional Dirac electron in a weak electrostatic lattice.

Result under test:  gap = 2 |V_G| m c^2 / E,  E = sqrt(m^2 c^4 + c^2 G^2/4),
for H = c sigma_x p + m c^2 sigma_z + V(x), V(x) = sum_K V_K exp(i K x), V_0 = 0.
G: reciprocal vector; V_G: its Fourier component; m: mass; c: speed of light.
For m = 0 the gap must vanish at every strength of V.
Hartree atomic units (hbar = 1, electron mass = 1, c = 1/fine-structure constant).
"""
import numpy as np
from scipy.constants import fine_structure, physical_constants
from scipy.linalg import expm
from scipy.optimize import brentq
from scipy.special import j1

c = 1.0 / fine_structure
hartree_in_ev = physical_constants["Hartree energy in eV"][0]
one = np.eye(2)
sx = np.array([[0.0, 1.0], [1.0, 0.0]])
sz = np.diag([1.0, -1.0])


def show(label, value, unit="", digits=6):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


def energy(mass, p):
    return np.sqrt((mass * c**2)**2 + (c * p)**2)


def potential_matrix(size, harmonics):
    """Plane-wave matrix of V; harmonics maps h > 0 to V_(hG)."""
    v = np.zeros((size, size), dtype=complex)
    for h, amplitude in harmonics.items():
        v += np.diag(np.full(size - h, amplitude), -h)
        v += np.diag(np.full(size - h, np.conj(amplitude)), h)
    return v


def dirac_states(mass, momenta, harmonics, alpha=sx, beta=sz, scalar=False):
    size = len(momenta)
    coupling = beta if scalar else np.eye(len(beta))
    h = (np.kron(np.diag(momenta), c * alpha)
         + np.kron(np.eye(size), mass * c**2 * beta)
         + np.kron(potential_matrix(size, harmonics), coupling))
    return np.linalg.eigh(h)


def nearest(levels, target, count=2):
    return np.sort(np.argsort(abs(levels - target))[:count])


def boundary_momenta(g, waves=8, q=0.0):
    """Momenta coupled at k = G/2 + q."""
    return (np.arange(-waves, waves) + 0.5) * g + q


def dirac_gap(mass, g, harmonics, waves=8, q=0.0, scalar=False):
    levels, _ = dirac_states(mass, boundary_momenta(g, waves, q), harmonics,
                             scalar=scalar)
    low, high = levels[nearest(levels, energy(mass, g / 2))]
    return high - low


def formula_gap(mass, g, vg):
    return 2 * abs(vg) * mass * c**2 / energy(mass, g / 2)


# Short-period model lattice: G/2 comparable with m c
a = 0.03
vg = 100.0
g = 2 * np.pi / a
p = g / 2
e0 = energy(1.0, p)
factor = c**2 / e0

# Spinor overlap from numerical free eigenvectors
u_plus = np.linalg.eigh(c * p * sx + c**2 * sz)[1][:, 1]
u_minus = np.linalg.eigh(-c * p * sx + c**2 * sz)[1][:, 1]
overlap = abs(np.vdot(u_minus, u_plus))
assert abs(overlap - factor) < 1e-12

# Gap from full diagonalization, with basis convergence
gap = dirac_gap(1.0, g, {1: vg})
gap_large_basis = dirac_gap(1.0, g, {1: vg}, waves=16)
predicted = formula_gap(1.0, g, vg)
assert abs(gap / predicted - 1) < 1e-4
assert abs(gap - gap_large_basis) < 1e-7
assert abs(dirac_gap(1.0, g, {1: vg * np.exp(0.7j)}) / predicted - 1) < 1e-4

print("SHORT-PERIOD MODEL LATTICE, V = 2 V_G cos(Gx)")
show("speed of light c", c, "a.u.", 9)
show("rest energy m c^2", c**2, "hartree", 8)
show("period a", a, "bohr")
show("Fourier component V_G", vg, "hartree")
show("reciprocal vector G", g, "1/bohr")
show("momentum G/2", p, "a.u.")
show("energy E at G/2", e0, "hartree", 8)
show("distance from E to level at 3G/2", energy(1.0, 3 * p) - e0, "hartree")
show("factor m c^2/E", factor)
show("numerical spinor overlap", overlap)
show("gap, formula", predicted, "hartree", 8)
show("gap, diagonalization", gap, "hartree", 8)
show("gap, formula, converted", predicted * hartree_in_ev, "eV")
show("relative deviation of diagonalization", gap / predicted - 1, "", 3)
show("gap without the factor, 2 V_G", 2 * vg, "hartree")

# Four-component electron: same gap, every level doubled
levels4, _ = dirac_states(1.0, boundary_momenta(g), {1: vg},
                          np.kron(sx, sx), np.kron(sz, one))
four = levels4[nearest(levels4, e0, 4)]
assert four[1] - four[0] < 1e-7 and four[3] - four[2] < 1e-7
assert abs(four[2] - four[1] - gap) < 1e-7

# Band separation beside the zone boundary
velocity = c**2 * p / e0
q = predicted / (2 * velocity)
separation = dirac_gap(1.0, g, {1: vg}, q=q)
separation_formula = 2 * np.hypot(velocity * q, predicted / 2)
assert abs(separation / separation_formula - 1) < 1e-3
assert abs(dirac_gap(1.0, g, {1: vg}, q=-q) - separation) < 1e-7
show("group velocity at G/2", velocity, "a.u.")
show("offset q from boundary", q, "1/bohr")
show("band separation at q, formula", separation_formula, "hartree")
show("band separation at q, diagonalization", separation, "hartree")

# Density contrast: rho = 1 + C cos(Gx) + higher harmonics at each band edge
levels, vectors = dirac_states(1.0, boundary_momenta(g), {1: vg})
contrast = []
for index in nearest(levels, e0):
    waves = vectors[:, index].reshape(-1, 2)
    contrast.append(2 * np.sum(waves[:-1].conj() * waves[1:]).real)
assert contrast[0] < 0 < contrast[1]
half_difference = (contrast[1] - contrast[0]) / 2
assert abs(half_difference / factor - 1) < 1e-3
show("density contrast C, lower edge", contrast[0], "", 4)
show("density contrast C, upper edge", contrast[1], "", 4)
show("half difference of the contrasts", half_difference)

# A scalar potential of the same size has no reduction factor
scalar_gap = dirac_gap(1.0, g, {1: vg}, scalar=True)
assert abs(scalar_gap / (2 * vg) - 1) < 1e-3
show("gap for scalar potential of same size", scalar_gap, "hartree")

# Real-space transfer matrix for a square wave of height +-v0
v0 = 150.0
square_vg = 2 * v0 / np.pi


def trace_plus_two(eps):
    halves = [expm(0.5j * a / c * sx @ ((eps - v) * one - c**2 * sz))
              for v in (v0, -v0)]
    return np.trace(halves[1] @ halves[0]).real + 2


square_formula = formula_gap(1.0, g, square_vg)
upper = brentq(trace_plus_two, e0, e0 + square_formula, xtol=1e-9)
lower = brentq(trace_plus_two, e0 - square_formula, e0, xtol=1e-9)
assert abs((upper - lower) / square_formula - 1) < 1e-3
print("SQUARE WAVE, REAL-SPACE TRANSFER MATRIX")
show("height v0", v0, "hartree")
show("V_G = 2 v0/pi", square_vg, "hartree")
show("gap, formula", square_formula, "hartree")
show("gap, transfer matrix", upper - lower, "hartree")


# Order of the neglected terms: double the strength, compare relative errors
def relative_error(strength, second):
    harmonics = {1: strength}
    if second:
        harmonics[2] = second * strength
    return dirac_gap(1.0, g, harmonics) / formula_gap(1.0, g, strength) - 1


ratio_cosine = relative_error(800.0, 0) / relative_error(400.0, 0)
ratio_two = relative_error(200.0, 0.5) / relative_error(100.0, 0.5)
assert abs(ratio_cosine - 4) < 0.1
assert abs(ratio_two - 2) < 0.1
print("RELATIVE ERROR OF THE FORMULA WHEN V IS DOUBLED")
show("growth, single cosine", ratio_cosine, "", 4)
show("growth, with V_2G = V_G/2", ratio_two, "", 4)

# Second Bragg boundary: states at +G and -G coupled by V_2G
weak = 10.0
levels, _ = dirac_states(1.0, np.arange(-8, 9) * g, {1: weak, 2: weak})
pair = levels[nearest(levels, energy(1.0, g))]
assert abs((pair[1] - pair[0]) / formula_gap(1.0, 2 * g, weak) - 1) < 3e-3

# Lower the mass at fixed G and V_G
print("GAP AGAINST MASS, SAME G AND V_G = 100 hartree")
for mass in (1.0, 0.1, 0.01, 0.0):
    numeric = dirac_gap(mass, g, {1: vg})
    formula = formula_gap(mass, g, vg)
    assert abs(numeric - formula) < 1e-4 * formula + 1e-7
    shown = f"{numeric:.6g}" if mass > 0 else "below 1e-7"
    print(f"m = {mass:g} a.u.: formula {formula:.6g}, numerical {shown} hartree")

# Strong potential: massless levels stay at c G/2; small mass opens a Bessel gap
z = 1.5
strong = z * c * g / 4
levels, _ = dirac_states(0.0, boundary_momenta(g, 24), {1: strong})
massless = levels[nearest(levels, c * p)]
assert np.max(abs(massless - c * p)) < 1e-6
small_mass = 1e-3
bessel_gap = 2 * small_mass * c**2 * abs(j1(z))
strong_gap = dirac_gap(small_mass, g, {1: strong}, waves=24)
assert abs(strong_gap / bessel_gap - 1) < 1e-4
print("STRONG COSINE, SMALL MASS")
show("z = 4 V_G/(c G)", z)
show("V_G", strong, "hartree")
show("massless crossing energy c G/2", c * p, "hartree", 8)
show("mass", small_mass, "a.u.")
show("gap, Bessel formula", bessel_gap, "hartree")
show("gap, diagonalization", strong_gap, "hartree")
show("gap, weak-potential formula", formula_gap(small_mass, g, strong), "hartree")

# Ordinary atomic spacing: Dirac against Schroedinger for the same potential
a_ord, v_ord = 5.0, 0.01
g_ord = 2 * np.pi / a_ord
kinetic = np.diag(boundary_momenta(g_ord)**2 / 2)
schroedinger = np.linalg.eigvalsh(
    kinetic + potential_matrix(len(kinetic), {1: v_ord}))
gap_s = schroedinger[1] - schroedinger[0]
gap_d = dirac_gap(1.0, g_ord, {1: v_ord})
reduction = gap_d / gap_s - 1
slow_limit = -(g_ord / (2 * c))**2 / 2
assert abs(reduction / slow_limit - 1) < 1e-2
strength_effect = gap_s / (2 * v_ord) - 1
assert abs(strength_effect) > abs(reduction)
print("ORDINARY ATOMIC SPACING")
show("period a", a_ord, "bohr")
show("V_G", v_ord, "hartree")
show("momentum G/2", g_ord / 2, "a.u.")
show("gap, Dirac diagonalization", gap_d, "hartree", 7)
show("gap, Dirac diagonalization, converted", gap_d * hartree_in_ev, "eV")
show("relativistic change of gap, numerical", reduction, "", 3)
show("relativistic change, -(G/2mc)^2/2", slow_limit, "", 3)
show("change of gap from finite strength of V", strength_effect, "", 3)

print("every check passed")
```

Printed output:

```
SHORT-PERIOD MODEL LATTICE, V = 2 V_G cos(Gx)
speed of light c: 137.035999 a.u.
rest energy m c^2: 18778.865 hartree
period a: 0.03 bohr
Fourier component V_G: 100 hartree
reciprocal vector G: 209.44 1/bohr
momentum G/2: 104.72 a.u.
energy E at G/2: 23634.277 hartree
distance from E to level at 3G/2: 23334.3 hartree
factor m c^2/E: 0.794561
numerical spinor overlap: 0.794561
gap, formula: 158.91211 hartree
gap, diagonalization: 158.90955 hartree
gap, formula, converted: 4324.22 eV
relative deviation of diagonalization: -1.62e-05
gap without the factor, 2 V_G: 200 hartree
group velocity at G/2: 83.2062 a.u.
offset q from boundary: 0.95493 1/bohr
band separation at q, formula: 224.736 hartree
band separation at q, diagonalization: 224.734 hartree
density contrast C, lower edge: -0.8008
density contrast C, upper edge: 0.7882
half difference of the contrasts: 0.794522
gap for scalar potential of same size: 199.998 hartree
SQUARE WAVE, REAL-SPACE TRANSFER MATRIX
height v0: 150 hartree
V_G = 2 v0/pi: 95.493 hartree
gap, formula: 151.75 hartree
gap, transfer matrix: 151.747 hartree
RELATIVE ERROR OF THE FORMULA WHEN V IS DOUBLED
growth, single cosine: 3.998
growth, with V_2G = V_G/2: 2.012
GAP AGAINST MASS, SAME G AND V_G = 100 hartree
m = 1 a.u.: formula 158.912, numerical 158.91 hartree
m = 0.1 a.u.: formula 25.9507, numerical 25.9501 hartree
m = 0.01 a.u.: formula 2.61697, numerical 2.61691 hartree
m = 0 a.u.: formula 0, numerical below 1e-7 hartree
STRONG COSINE, SMALL MASS
z = 4 V_G/(c G): 1.5
V_G: 10762.8 hartree
massless crossing energy c G/2: 14350.376 hartree
mass: 0.001 a.u.
gap, Bessel formula: 20.9548 hartree
gap, diagonalization: 20.9548 hartree
gap, weak-potential formula: 28.1683 hartree
ORDINARY ATOMIC SPACING
period a: 5 bohr
V_G: 0.01 hartree
momentum G/2: 0.628319 a.u.
gap, Dirac diagonalization: 0.01999899 hartree
gap, Dirac diagonalization, converted: 0.5442 eV
relativistic change of gap, numerical: -1.05e-05
relativistic change, -(G/2mc)^2/2: -1.05e-05
change of gap from finite strength of V: -4.01e-05
every check passed
```
